# Ideal Subthreshold Swing of a Long-Channel Transistor with a High-k Stack

## Problem

A silicon n-channel transistor has a metal gate on a stack of 0.5 nm SiO2 and a layer of HfO2. The equivalent oxide thickness of the stack is \(t=0.9\) nm. At a working point well below threshold, the silicon depletion width is \(W=30\) nm. The temperature is 300 K, and the relative permittivities are 11.7 for silicon, 3.9 for SiO2 and 20 for HfO2.

The subthreshold swing \(S\) is the change of gate voltage that changes the drain current tenfold.

1. Find the HfO2 thickness and the gate capacitance per area.
2. Derive the ideal long-channel swing and compute it.
3. The channel electrons do not sit exactly at the silicon surface. Derive the swing for a channel of mean depth \(\bar z\), and size the change.
4. Size the other effects that the ideal value leaves out.

For parts 3 and 4, take the surface potential to be 1.5 times the bulk Fermi potential \(\phi_F=k_BT\ln(N/n_i)\), where \(N\) is the acceptor density and \(n_i=10^{10}\) cm\(^{-3}\) is a rough intrinsic density.

## Solution

**Conventions.** The algebra uses atomic units: the elementary charge is 1 and a permittivity is \(\kappa/4\pi\). The thermal energy \(\tau=k_BT\) is then also a voltage. Depth \(z\) runs from the silicon surface into the substrate. The potential \(\psi(z)\) is zero deep in the silicon, \(\psi_s=\psi(0)\), and the gate voltage \(V_g\) is counted from flat band. The doping is uniform, carriers obey Boltzmann statistics, and \(W\) is defined as the depletion charge per area divided by \(N\).

### 1. The stack as one capacitor

Without charge inside the insulators, the displacement is the same in every layer. If the silicon holds a negative charge of magnitude \(Q_d\) per area, Gauss's law gives \(\kappa_iF_i=4\pi Q_d\) in layer \(i\). The voltage across the stack is

\[
V_{\rm stack}=\sum_iF_it_i=4\pi Q_d\sum_i\frac{t_i}{\kappa_i}=\frac{Q_d}{C_{ox}} .
\]

Replacing the stack by SiO2 of thickness \(t\) with the same capacitance requires

\[
t=\kappa_{ox}\sum_i\frac{t_i}{\kappa_i},\qquad C_{ox}=\frac{\kappa_{ox}}{4\pi t}.
\]

The interlayer contributes its full 0.5 nm. The HfO2 must supply the other 0.4 nm, so its physical thickness is \(0.4\times20/3.9=2.05\) nm. The gate capacitance is 3.84 µF/cm².

### 2. The ideal swing

**Depletion capacitance.** In weak inversion the electrons contribute negligible charge. With holes and ionized acceptors, Poisson's equation is

\[
\psi''=\frac{4\pi N}{\kappa_s}\left(1-e^{-\psi/\tau}\right).
\]

Multiply by \(\psi'\) and integrate from the neutral bulk, where \(\psi=\psi'=0\), to the surface. With surface field \(F=-\psi'(0)\),

\[
\frac{F^2}{2}=\frac{4\pi N}{\kappa_s}\left(\psi_s-\tau+\tau e^{-\psi_s/\tau}\right).
\]

The last exponential is about \(10^{-12}\) here and is dropped. Gauss's law gives \(F=4\pi NW/\kappa_s\). Inserting this and multiplying by \(\kappa_s/4\pi N\) gives

\[
\psi_s=\frac{2\pi N W^2}{\kappa_s}+\tau .
\]

The term \(\tau\) comes from the gradual hole tail at the depletion edge. It shifts the potential but not its derivative:

\[
\frac{d\psi_s}{dW}=\frac{4\pi NW}{\kappa_s},\qquad
C_d=\frac{d(NW)}{d\psi_s}=\frac{N}{4\pi NW/\kappa_s}=\frac{\kappa_s}{4\pi W}.
\]

**Gate control.** The gate voltage is the sum of the silicon and stack drops, \(V_g=\psi_s+NW/C_{ox}\). Therefore

\[
\frac{dV_g}{d\psi_s}=1+\frac{1}{C_{ox}}\frac{d(NW)}{d\psi_s}=1+\frac{C_d}{C_{ox}} .
\]

The stack and the depletion layer form a capacitive divider, and only part of a gate-voltage step reaches the surface.

**Current.** Let \(V(x)\) be the electron quasi-Fermi voltage along the channel, rising from 0 at the source to \(V_D\) at the drain. For channel length \(L\), channel width \(b\), constant mobility \(\mu\) and mobile charge magnitude \(Q\), drift and diffusion together give \(I=\mu bQ\,dV/dx\). The gate and the doping fix \(\psi_s\), so \(Q(V)=Q(0)e^{-V/\tau}\). Since \(I\) is constant along the channel,

\[
I=\frac{\mu b}{L}\int_0^{V_D}Q(0)e^{-V/\tau}dV
=\frac{\mu b\tau}{L}Q(0)\left(1-e^{-V_D/\tau}\right).
\]

At fixed drain voltage, \(I\) is proportional to \(Q(0)\). If the channel is a sheet at the surface, \(Q(0)\propto e^{\psi_s/\tau}\), hence \(d\ln I/d\psi_s=1/\tau\). One decade is a change of \(\ln10\) in \(\ln I\), so

\[
S=\ln10\,\frac{dV_g}{d\ln I}
=\tau\ln10\left(1+\frac{C_d}{C_{ox}}\right)
=\tau\ln10\left(1+\frac{\kappa_s}{\kappa_{ox}}\frac{t}{W}\right).
\]

**Numbers.** The permittivity ratio is \(11.7/3.9=3\), so the capacitance ratio is \(3\times0.9/30=0.090\). The thermal factor \(\tau\ln10\) is 59.5 mV per decade, and

\[
S=59.5\times1.090=64.9\ \text{mV per decade},
\]

or about 65 mV per decade (0.00238 hartree/\(e\)). At fixed \(W\), the ideal swing tends to 59.5 mV per decade as \(t\to0\).

**Range of the result.** This is a local slope, because \(W\) changes with gate voltage. The working-point condition gives \(N=9.9\times10^{17}\) cm\(^{-3}\), \(\phi_F=0.476\) V and \(\psi_s=0.714\) V. Lowering \(\psi_s\) to \(\phi_F\) in the same device reduces the width to

\[
30\sqrt{\frac{0.476-0.026}{0.714-0.026}}=24.3\ \text{nm},
\]

which raises the ideal swing to about 66 mV per decade.

Towards threshold, the mobile charge also draws on the gate. For a nearly constant surface field, the classical electron density decays over a depth \(\tau/F\), so \(Q\simeq n_s\tau/F\), where \(n_s\) is the surface density. Its capacitance is about \(Q/\tau=n_s/F\), while \(C_d=N/F\). Their ratio is \(n_s/N\), which is \(1.0\times10^{-4}\) at the working point. In this classical estimate it reaches 1 at \(\psi_s=2\phi_F\), where the ideal formula fails. The quantum confinement treated in part 3 lowers the mobile charge at that surface potential to about 5% of the classical value, so the failure comes at a somewhat higher \(\psi_s\).

### 3. A channel below the surface

Near the surface the hole density is negligible, so \(\psi''=4\pi N/\kappa_s\). With the surface value and slope found above,

\[
\psi(z)=\psi_s-\frac{4\pi NW}{\kappa_s}z+\frac{2\pi N}{\kappa_s}z^2
=\tau+\frac{2\pi N}{\kappa_s}(W-z)^2 .
\]

A change of \(W\) therefore moves the potential at depth \(z\) by

\[
\frac{\partial\psi}{\partial W}=\frac{4\pi N}{\kappa_s}(W-z).
\]

Classically \(Q\propto\int e^{\psi(z)/\tau}dz\). Differentiating its logarithm averages \(\partial\psi/\partial W\) over the electron distribution:

\[
\frac{d\ln Q}{dW}=\frac{4\pi N}{\kappa_s\tau}(W-\bar z).
\]

The same relation holds for quantum subbands. An electron has potential energy \(-\psi(z)\), so the Hellmann-Feynman theorem gives \(dE_n/dW=-(4\pi N/\kappa_s)(W-\langle z\rangle_n)\) for each level. With Boltzmann occupation, \(Q=\sum_na_ne^{-E_n/\tau}\), where the \(a_n\) do not depend on \(W\). Differentiation gives the previous line, with \(\bar z\) averaged over the occupied subbands.

On the gate side,

\[
\frac{dV_g}{dW}=\frac{4\pi NW}{\kappa_s}+\frac{N}{C_{ox}}
=\frac{4\pi N}{\kappa_s}\left(W+\frac{\kappa_s}{\kappa_{ox}}t\right).
\]

Dividing the two derivatives,

\[
S=\tau\ln10\;\frac{W+\kappa_st/\kappa_{ox}}{W-\bar z}.
\]

Setting \(\bar z=0\) recovers part 2. The insulator counts as \(3\times0.9=2.7\) nm of silicon.

A numerical solution of the nonlinear Poisson equation through the actual SiO2 and HfO2 layers gives \(dV_g/d\psi_s=1.0900\), as in part 2. Its classical electron depth is 0.587 nm, and its swing of 66.18 mV per decade agrees with the depth formula to the digits shown.

For quantum electrons, take parabolic (100) silicon valleys and a hard wall at the oxide. The longitudinal and transverse masses are about 0.92 and 0.19 electron masses. Two valleys have the heavy mass normal to the surface, and four have the light one. The computed mean depth is 1.87 nm, and

\[
S=59.5\times\frac{32.7}{28.1}=69.2\ \text{mV per decade}.
\]

This is 4.3 mV per decade above the ideal value. Direct differentiation of the computed subband charge gives the same swing. This value assumes one mobility for all subbands; otherwise \(\bar z\) is weighted by mobility as well. A rough mobility inversely proportional to the product of the conductivity and density-of-states masses favours the shallower two-fold valleys and lowers the swing by about 0.4 mV per decade. The hard wall slightly overstates the depth: letting the electrons penetrate finite barriers, with the rough values used in part 4, lowers the swing by about 0.2 mV per decade. Thinning the insulator does not remove this contribution: at fixed \(N\) and \(W\), the limit \(t\to0\) gives \(59.5\times30/28.1=63.5\) mV per decade.

### 4. Other neglected effects

**Interface traps.** Traps of density \(D\) per area and energy add a charge that follows \(\psi_s\). The derivative of the silicon-side charge becomes \(C_d+D\), which replaces \(C_d\) in the ideal formula. A rough density of \(5\times10^{11}\) /(eV cm²) raises the ideal swing to 66.1 mV per decade.

**Temperature.** At fixed \(W\), the ideal swing is proportional to \(T\). At 358.15 K (85 °C) it is 77.5 mV per decade.

**Channel length.** Source and drain disturb the potential under the gate. Replace the insulator by 2.7 nm of silicon and hold both the gate and the depletion edge at fixed potential. The slab thickness is \(d=32.7\) nm, and the slowest solution of Laplace's equation is \(\sin(\pi y/d)\,e^{-\pi x/d}\), with \(y\) measured from the gate and \(x\) from the source. Its decay constant is 0.0961 nm\(^{-1}\), against 0.0962 nm\(^{-1}\) computed for the three actual layers. At mid-channel this factor is 1% when

\[
L=\frac{2d}{\pi}\ln100=96\ \text{nm}.
\]

The amplitude of the mode depends on the junctions and the drain voltage, so this length is a scale and not a design limit.

**Breakdown.** At the working point the fields are 1.4 MV/cm in the SiO2 and 0.27 MV/cm in the HfO2. Breakdown of good SiO2 lies roughly near 10 MV/cm.

**Tunnelling to the gate.** Take rough barriers of 3.1 eV (SiO2) and 1.5 eV (HfO2), with masses 0.5 and 0.15 electron masses, and neglect the voltage across the stack. The lowest subband lies at \(E=0.102\) eV. The transmission per attempt, \(\exp[-2\sum_it_i\sqrt{2m_i(B_i-E)}]\) for barriers \(B_i\), is \(1.2\times10^{-7}\).

The lowest subband belongs to the valleys with the heavy mass normal to the surface, so \(m\) is about 0.92 electron masses. In a nearly constant field the force \(F\) must reverse the momentum \(\sqrt{2mE}\), which takes \(2\sqrt{2mE}/F=4.5\times10^{-14}\) s between attempts. For a 1000 nm channel with a rough mobility of 200 cm²/Vs, the diffusion time \(L^2/(2\mu\tau)\) is \(9.7\times10^{-10}\) s. The fraction of electrons lost on the way is

\[
1.2\times10^{-7}\times\frac{9.7\times10^{-10}}{4.5\times10^{-14}}\approx3\times10^{-3}.
\]

This is an order of magnitude, and too small to matter for the swing. A single 0.9 nm SiO2 layer has the same capacitance but a transmission of \(1.2\times10^{-5}\). With the other quantities held fixed, the estimated loss would be a hundred times larger, roughly a quarter to a third of the electrons, which is a large gate leakage. The swing, however, responds only to how this loss changes with gate voltage. That change is slow beside the exponential rise of the channel charge, so in this estimate the swing moves by only about 0.1 mV per decade.

### Comparison with real devices

An equivalent thickness near 1 nm and a doping near \(10^{18}\) cm\(^{-3}\) are roughly typical of planar transistors with HfO2-based gates. Their channels, however, are often only a few tens of nanometres long. For \(L=30\) nm the mid-channel factor is \(e^{-\pi L/2d}=0.24\), so the long-channel assumption breaks down. Swings of such short devices are roughly 80 to 100 mV per decade, well above the ideal 65. In long devices, the estimates above point to a few mV per decade above the ideal value, mainly from the quantum depth of the channel. Transistors with thin, fully depleted bodies have no depletion edge that moves with the gate, and they need a different electrostatic model.

The numerical output below lists the main inputs and intermediate values.

## Table of computed values

```
Temperature: 300 K; kT: 0.02585 eV
Relative permittivity Si, SiO2, HfO2: 11.7, 3.9, 20.0
EOT: 0.9 nm; depletion width: 30 nm
SiO2 interlayer: 0.5 nm; HfO2 thickness: 2.05 nm
Silicon-equivalent thickness of EOT: 2.70 nm
Oxide capacitance: 3.837 uF/cm2
Depletion capacitance: 0.345 uF/cm2
Capacitance ratio: 0.0900; body factor: 1.0900
Thermal limit of swing: 59.53 mV/decade
IDEAL SWING: 64.88 mV/decade
Ideal swing in atomic units: 0.00238 hartree/e
Intrinsic density (rough input): 1.0e+10 cm^-3
Doping: 9.886e+17 cm^-3; phi_F: 0.4759 V
Surface potential: 0.7139 V
Gate voltage from flat band: 0.8377 V
Surface electrons/doping: 1.01e-04
Body factor from Poisson solution: 1.0900
Depletion width from Poisson solution: 30.000 nm
Charge ratio at V = 0.05 V: 0.14456
exp(-V/kT) at that V: 0.14456
Classical channel depth: 0.587 nm
Swing, Poisson, classical: 66.18 mV/decade
Swing, depth formula, same: 66.18 mV/decade
Lowest subband above band edge: 0.1017 eV
Quantum channel depth: 1.869 nm
Swing, quantum subbands: 69.19 mV/decade
Swing, depth formula, same: 69.19 mV/decade
Trap density (rough input): 5.0e+11 /(eV cm2)
Ideal swing with traps: 66.13 mV/decade
Ideal swing at 358.15 K, same W: 77.46 mV/decade
Lateral decay constant, numerical: 0.09619 1/nm
Lateral decay constant, formula: 0.09607 1/nm
Channel length for 1% mode at middle: 96 nm
Silicon surface field: 0.459 MV/cm
SiO2 interlayer field: 1.38 MV/cm
HfO2 field: 0.27 MV/cm
Rough barriers SiO2, HfO2: 3.1, 1.5 eV; masses 0.5, 0.15 m_e
Stack transmission, WKB: 1.2e-07; matched: 1.3e-07
WKB transmission of 0.9 nm SiO2 alone: 1.2e-05
Bounce period in channel well: 4.49e-14 s
Channel: 1000 nm; mobility: 200 cm2/Vs (rough)
Diffusion transit time: 9.67e-10 s
Fraction of electrons lost to gate: 2.7e-03
```
